# The Gated-Diode Recombination Peak for a Uniform Density of Interface States: verification in Python

```python
# Result under test: for interface traps uniform in energy, with capture
# coefficient c for both carriers, the gated-diode recombination peak is
#   U_peak = c * D * ni * kT * F(a),  F(a) = sqrt(a^2-1) * arccosh(a),
#   a = exp(qV/2kT), V > 0.
# D: trap density per area and energy; ni: intrinsic density;
# v = qV/kT; x = (trap energy - intrinsic level)/kT;
# u: surface potential in kT/q measured from the point n = p;
# r = sqrt(cn/cp): capture asymmetry at fixed sqrt(cn*cp) = c.
# Reduced rates are in units of c*D*ni*kT (or c*ni for one trap).
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, quad
from scipy.optimize import minimize_scalar, brentq, fsolve
from scipy.special import ai_zeros

q = const.e
k_ev = const.k / const.e
temp = 300.0
kT = k_ev * temp
gap = 1.12
half_gap = gap / (2 * kT)


def trap_rate(x, v, u, r=1.0):
    """Net electron capture of one trap from its steady occupancy."""
    n, p = np.exp(v / 2 + u), np.exp(v / 2 - u)
    cn, cp = r, 1 / r
    en, ep = cn * np.exp(x), cp * np.exp(-x)
    total = cn * n + en + cp * p + ep
    filled = (cn * n + ep) / total
    empty = (cp * p + en) / total
    return cn * n * empty - en * filled


def direct_rate(v, u, r=1.0, half=half_gap):
    x = np.linspace(-half, half, 4001)
    return simpson(trap_rate(x, v, u, r), x=x)


def direct_peak(v, r=1.0):
    """Numerical maximum of |rate| over surface potential."""
    best = minimize_scalar(lambda u: -abs(direct_rate(v, u, r)),
                           bounds=(-7, 9), method="bounded",
                           options={"xatol": 1e-7})
    return best.x, direct_rate(v, best.x, r)


def peak_law(v):
    a = np.exp(v / 2)
    if v > 0:
        return np.sqrt(a * a - 1) * np.arccosh(a)
    return -np.sqrt(1 - a * a) * np.arccos(a)


def G(b):
    return np.arccosh(b) / np.sqrt(b * b - 1)


# ---- tests of the peak law -------------------------------------------
worst = 0.0
for volt in (0.01, 0.1, 0.3, 0.5):
    place, value = direct_peak(volt / kT)
    worst = max(worst, abs(value / peak_law(volt / kT) - 1))
    assert abs(place) < 1e-3
assert worst < 1e-5          # finite gap leaves about 1e-6 at 0.5 V
for volt in (-0.02, -0.3):
    value = direct_peak(volt / kT)[1]
    assert abs(value / peak_law(volt / kT) - 1) < 1e-6
deep_reverse = direct_peak(-1.0 / kT)[1]
assert abs(deep_reverse + np.pi / 2) < 1e-6

bias = 0.30
v = bias / kT
a = np.exp(v / 2)
F = peak_law(v)
asym = 10.0
place_r, value_r = direct_peak(v, asym)
assert abs(value_r / F - 1) < 1e-5
assert abs(place_r + np.log(asym)) < 1e-3

# full gate sweep and finite energy window
for u in (-3.0, 1.5):
    law = (a * a - 1) * G(a * np.cosh(u))
    assert abs(direct_rate(v, u) / law - 1) < 1e-5


def window_law(half):
    s = np.sqrt((a - 1) / (a + 1))
    return 2 * np.sqrt(a * a - 1) * np.arctanh(s * np.tanh(half / 2))


for half in (3.0, 8.0):
    assert abs(direct_rate(v, 0, half=half) / window_law(half) - 1) < 1e-8
edge = np.arccosh(a)
share = direct_rate(v, 0, half=edge) / direct_rate(v, 0)

# limits and local ideality factor
assert abs(direct_peak(1e-3)[1] / 1e-3 - 1) < 1e-3
large = a * np.log(2 * a)
assert abs(direct_rate(v, 0) / large - 1) < 1e-4
h = 1e-3


def ideality(rate):
    return 2 * h / np.log(rate(v + h) / rate(v - h))


m_direct = ideality(lambda w: direct_rate(w, 0))
m_law = 2 / (1 + 1 / (v / 2 + np.log(2)))
m_single = ideality(lambda w: trap_rate(0.0, w, 0))
assert abs(m_direct - m_law) < 1e-3
assert abs(trap_rate(0.0, v, 0) / ((a - 1) / 2) - 1) < 1e-10
assert m_single > 1.98 and m_direct < 1.8

# ---- worked example: rough typical silicon values ---------------------
ni, D, sigma, vth = 1e10, 1e11, 1e-15, 1e7
length_um, width_um = 1.0, 10.0
doping, mobility, lifetime = 1e17, 400.0, 1e-6
c = sigma * vth
area = length_um * width_um * 1e-8
U = c * D * ni * kT * F
J = q * U
current = J * area
n0 = ni * a
u_half = brentq(lambda u: G(a * np.cosh(u)) - G(a) / 2, 0.1, 6)

# surface field at the peak (depletion approximation)
eps_si = 11.7 * const.epsilon_0 * 1e-2
psi = kT * np.log(doping / n0)
field = np.sqrt(2 * q * doping * psi / eps_si)
thick = kT / field
field_ox = field * 11.7 / 3.9

# Gaussian surface-potential fluctuations, std in units of kT/q


def fluctuation_factor(std, amp):
    u = np.linspace(-8 * std, 8 * std, 2001)
    w = np.exp(-u * u / (2 * std**2)) / (std * np.sqrt(2 * np.pi))
    return simpson(w * G(amp * np.cosh(u)) / G(amp), x=u)


fluct1 = fluctuation_factor(1.0, a)
fluct2 = fluctuation_factor(2.0, a)
fluct1_low = fluctuation_factor(1.0, np.exp(0.2 / kT / 2))

# electron confinement: quantum/classical sheet density, constant field
h2_2m = const.hbar**2 / (2 * const.m_e) / q * 1e18     # eV nm^2
zeros = -ai_zeros(1500)[0]
valleys = ((2, 0.916, 0.19), (4, 0.19, np.sqrt(0.916 * 0.19)))


def level_sums(mz, f_nm, count):
    hb = h2_2m / mz
    levels = (hb * f_nm**2) ** (1 / 3) * zeros[:count]
    classical = np.sqrt(kT / (4 * np.pi * hb)) * kT / f_nm
    return np.exp(-levels / kT).sum(), classical


def confinement(f_nm, count):
    quantum = classical = 0.0
    for g, mz, md in valleys:
        zq, zc = level_sums(mz, f_nm, count)
        quantum += g * md * zq
        classical += g * md * zc
    return quantum / classical


f_nm = field * 1e-7
zq, zc = level_sums(0.916, f_nm / 30, 1500)
assert abs(zq / zc - (1 - 0.25 / zc)) < 1e-3   # weak-field wall correction
ratio_q = confinement(f_nm, 1500)
shift_q = abs(confinement(f_nm, 40) - ratio_q)
assert shift_q < 1e-5

# lateral supply of electrons from source and drain, fixed gate bias


def relative_rate(nu):
    return (nu * a * a - 1) * G(a * (1 + nu) / 2) / ((a * a - 1) * G(a))


def lateral(length_cm, cells):
    phi2 = length_cm**2 * U / (mobility * kT * thick * n0)
    s = np.linspace(0, 1, cells + 1)
    guess = np.cosh(np.sqrt(phi2) * (s - 0.5)) / np.cosh(np.sqrt(phi2) / 2)

    def residual(inner):
        nu = np.concatenate(([1.0], inner, [1.0]))
        return (nu[:-2] - 2 * nu[1:-1] + nu[2:]
                - phi2 / cells**2 * relative_rate(nu[1:-1]))

    inner = fsolve(residual, guess[1:-1], xtol=1e-11)
    assert np.max(np.abs(residual(inner))) < 1e-8
    nu = np.concatenate(([1.0], inner, [1.0]))
    return simpson(relative_rate(nu), x=s), nu[cells // 2], phi2


lat1, mid1, phi2 = lateral(1e-4, 160)
lat10, mid10, _ = lateral(1e-3, 160)
lat_shift = max(abs(lateral(1e-4, 80)[0] - lat1),
                abs(lateral(1e-3, 80)[0] - lat10))
assert lat_shift < 2e-3
order = (relative_rate(1.001) - relative_rate(0.999)) / 0.002
assert abs((1 - lat1) / (order * phi2 / 12) - 1) < 0.1

# trap density that doubles 0.3 eV away from midgap
x = np.linspace(-half_gap, half_gap, 4001)


def nonuniform(w):
    rate = trap_rate(x, w, 0)
    return simpson(rate * (x * kT / 0.3) ** 2, x=x) / simpson(rate, x=x)


# depletion-layer and neutral-bulk recombination
layer = quad(lambda y: (a * a - 1) / (2 * (a * np.cosh(y) + 1)), 0, 40)[0]
U_layer = ni * thick * layer / lifetime
diffusivity = mobility * kT
U_bulk = (ni**2 * (a * a - 1) / doping) * np.sqrt(diffusivity / lifetime)

gap_loss = 1 - window_law(half_gap) / F
tunnel = np.exp(-2 * np.sqrt(0.5 * 3.1 / h2_2m) * 5.0)
J_tunnel = q * 1e20 * vth * tunnel

hot = 400.0
ni_hot = ni * (hot / temp) ** 1.5 * np.exp(
    -gap / (2 * k_ev) * (1 / hot - 1 / temp))
I_hot = q * area * c * D * ni_hot * k_ev * hot * peak_law(bias / (k_ev * hot))

# ---- output ------------------------------------------------------------
print("INPUTS (rough typical values)")
print(f"temperature = {temp:.0f} K, kT = {kT:.5f} eV, gap = {gap} eV")
print(f"forward bias = {bias:.2f} V, ni = {ni:.1e} cm^-3")
print(f"trap density D = {D:.1e} cm^-2 eV^-1")
print(f"cross-section = {sigma:.1e} cm^2, velocity = {vth:.1e} cm/s")
print(f"capture coefficient c = {c:.1e} cm^3/s")
print(f"gate length = {length_um} um, width = {width_um} um")
print(f"doping = {doping:.1e} cm^-3, mobility = {mobility:.0f} cm^2/Vs")
print(f"bulk lifetime = {lifetime:.1e} s, oxide = 5 nm")
print("PEAK LAW")
print(f"largest relative error, 0.01 to 0.5 V = {worst:.1e}")
print(f"a = {a:.2f}, arccosh(a) = {edge:.4f}, F(a) = {F:.1f}")
print(f"large-bias form a ln(2a) = {large:.1f}")
print(f"n = p at peak = {n0:.3e} cm^-3")
print(f"active window 2kT arccosh(a) = {2 * kT * edge:.4f} eV")
print(f"share of recombination inside window = {share:.3f}")
print(f"U_peak = {U:.3e} cm^-2 s^-1, J_peak = {J:.3e} A/cm^2")
print(f"peak current = {current * 1e12:.3f} pA")
print(f"ideality: direct = {m_direct:.4f}, formula = {m_law:.4f}")
print(f"ideality of a single midgap level = {m_single:.4f}")
print(f"peak full width in surface potential = {2e3 * u_half * kT:.1f} mV")
print(f"reduced generation at -1 V = {deep_reverse:.5f}")
print(f"cn/cp = {asym**2:.0f}: peak / F(a) = {value_r / F:.6f}")
print(f"cn/cp = {asym**2:.0f}: peak shift = {1e3 * place_r * kT:.1f} mV")
print("NEGLECTED EFFECTS")
print(f"surface band bending at peak = {psi:.3f} eV")
print(f"silicon field = {field / 1e6:.4f} MV/cm")
print(f"electron layer thickness kT/(q field) = {thick * 1e7:.2f} nm")
print(f"fluctuation std 1 kT/q: peak factor = {fluct1:.3f}")
print(f"same at 0.20 V bias: peak factor = {fluct1_low:.3f}")
print(f"fluctuation std 2 kT/q: peak factor = {fluct2:.3f}")
print(f"confinement: sheet density ratio = {ratio_q:.3f}")
print(f"root of sheet ratio (not the factor for interface traps) = {np.sqrt(ratio_q):.3f}")
print(f"ratio shift, 40 to 1500 levels = {shift_q:.1e}")
print(f"lateral supply, 1 um gate: current factor = {lat1:.4f}")
print(f"  mid-gate splitting loss = {-1e3 * kT * np.log(mid1):.2f} mV")
print(f"lateral supply, 10 um gate: current factor = {lat10:.4f}")
print(f"  mid-gate splitting loss = {-1e3 * kT * np.log(mid10):.1f} mV")
print(f"factor shift, 80 to 160 cells = {lat_shift:.1e}")
print(f"D doubling at 0.3 eV: excess = {100 * nonuniform(v):.1f} %")
print(f"same at 0.20 V bias: excess = {100 * nonuniform(0.2 / kT):.1f} %")
print(f"depletion-layer recombination / U_peak = {U_layer / U:.1e}")
print(f"neutral-bulk recombination / U_peak, no sideways spreading = {U_bulk / U:.1e}")
print(f"finite-gap relative loss = {gap_loss:.1e}")
print(f"degeneracy measure n/Nc (Nc = 2.8e19) = {n0 / 2.8e19:.1e}")
print(f"oxide field = {field_ox / 1e6:.3f} MV/cm")
print(f"tunnelling estimate / J_peak = {J_tunnel / J:.1e}")
print(f"at {hot:.0f} K: ni = {ni_hot:.2e} cm^-3")
print(f"at {hot:.0f} K: peak current = {I_hot * 1e12:.0f} pA")
print("PASS")
```

Output:

```
INPUTS (rough typical values)
temperature = 300 K, kT = 0.02585 eV, gap = 1.12 eV
forward bias = 0.30 V, ni = 1.0e+10 cm^-3
trap density D = 1.0e+11 cm^-2 eV^-1
cross-section = 1.0e-15 cm^2, velocity = 1.0e+07 cm/s
capture coefficient c = 1.0e-08 cm^3/s
gate length = 1.0 um, width = 10.0 um
doping = 1.0e+17 cm^-3, mobility = 400 cm^2/Vs
bulk lifetime = 1.0e-06 s, oxide = 5 nm
PEAK LAW
largest relative error, 0.01 to 0.5 V = 1.2e-06
a = 331.05, arccosh(a) = 6.4954, F(a) = 2150.3
large-bias form a ln(2a) = 2150.3
n = p at peak = 3.310e+12 cm^-3
active window 2kT arccosh(a) = 0.3358 eV
share of recombination inside window = 0.893
U_peak = 5.559e+14 cm^-2 s^-1, J_peak = 8.906e-05 A/cm^2
peak current = 8.906 pA
ideality: direct = 1.7332, formula = 1.7332
ideality of a single midgap level = 1.9940
peak full width in surface potential = 75.0 mV
reduced generation at -1 V = -1.57080
cn/cp = 100: peak / F(a) = 1.000000
cn/cp = 100: peak shift = -59.5 mV
NEGLECTED EFFECTS
surface band bending at peak = 0.267 eV
silicon field = 0.0908 MV/cm
electron layer thickness kT/(q field) = 2.85 nm
fluctuation std 1 kT/q: peak factor = 0.769
same at 0.20 V bias: peak factor = 0.780
fluctuation std 2 kT/q: peak factor = 0.541
confinement: sheet density ratio = 0.512
root of sheet ratio (not the factor for interface traps) = 0.715
ratio shift, 40 to 1500 levels = 7.3e-09
lateral supply, 1 um gate: current factor = 0.9729
  mid-gate splitting loss = 1.85 mV
lateral supply, 10 um gate: current factor = 0.2884
  mid-gate splitting loss = 106.0 mV
factor shift, 80 to 160 cells = 6.7e-05
D doubling at 0.3 eV: excess = 12.9 %
same at 0.20 V bias: excess = 7.6 %
depletion-layer recombination / U_peak = 1.3e-03
neutral-bulk recombination / U_peak, no sideways spreading = 6.3e-04
finite-gap relative loss = 4.0e-08
degeneracy measure n/Nc (Nc = 2.8e19) = 1.2e-07
oxide field = 0.272 MV/cm
tunnelling estimate / J_peak = 3.6e-16
at 400 K: ni = 3.46e+12 cm^-3
at 400 K: peak current = 748 pA
PASS
```
